**Viscous dynamical correction to the resistance in current-density functional theory**

**1. Conventions**

- e > 0 is the elementary charge. An electron carries −e.
- z is the transport axis and a prime means d/dz.
- n is the electron number density, j the particle current density, u = j/n the velocity field.
- Electrons flow toward +z. The current is counted positive along the electron flow: I = eAj, with A the cross section.
- A force f(z) per electron along +z has the voltage drop (1/e) ∫ f dz. A positive drop drives electrons toward +z.
- SI units.

**2. Premises**

(P1) Steady state, linear order in the current, no magnetic field.

(P2) Inside the contact segment z₁ < z < z₂, n depends on z alone and j points along z, uniform over the cross section A. The density is flat at the ends: n′(z₁) = n′(z₂) = 0.

(P3) Vignale–Kohn functional. Beyond the adiabatic exchange-correlation potential, each electron feels the force

f_i = (1/n) Σ_j ∂_j σ_ij,

σ_ij = η (∂_i u_j + ∂_j u_i − (2/3) δ_ij ∇·u) + ζ δ_ij ∇·u.

Here η = η_xc(n) > 0 is the shear viscosity of the homogeneous electron liquid at the local density. In the dc limit used here η is real, the elastic part of the stress is absent and ζ = 0.

(P4) The Kohn–Sham electrons are non-interacting particles, scattered elastically, with static linear conductance G_s. Driving forces act along z and depend on z alone. The static force (applied, Hartree and adiabatic exchange-correlation) has total drop V between the reservoirs. The dynamical force of P3 is set to zero outside the segment.

**3. The stress in the contact**

Continuity in the steady state gives j′ = 0, so j is constant along z. Hence

u = j/n(z), u′ = −j n′/n².

The velocity gradient has one non-zero component, ∂_z u_z = u′, and ∇·u = u′. Insert this in P3:

σ_zz = η (2u′ − (2/3)u′) = (4/3) η u′,

σ_xx = σ_yy = −(2/3) η u′,

σ_xy = σ_xz = σ_yz = 0.

σ_xx and σ_yy do not depend on x or y, so they exert no transverse force. What remains is the longitudinal force

f_d = (1/n) σ_zz′ = (1/n) d/dz [(4/3) η u′].

**4. The voltage it costs**

Define V_d as the drop needed to balance the dynamical force:

eV_d = −∫ f_d dz = −∫ (1/n) σ_zz′ dz, integrated from z₁ to z₂.

Integrate by parts:

eV_d = −[σ_zz/n] + ∫ σ_zz (1/n)′ dz.

The bracket vanishes, because n′ = 0 at both ends makes u′ = 0 and σ_zz = 0 there. In the integral use

σ_zz = (4/3) η j (1/n)′ and (1/n)′ = −n′/n².

The two minus signs multiply to plus:

eV_d = (4/3) j ∫ η (n′)²/n⁴ dz.

Put j = I/(eA) and divide by eI:

**R_dyn = V_d/I = (4/(3e²A)) ∫ η_xc(n) (n′)²/n⁴ dz.**

Units: η is in J s m⁻³ and (n′)²/n⁴ in m⁴, so the integral is in J s m². Division by e²A leaves J s C⁻² = Ω.

**5. Why it adds in series**

Under P4 the static linear response to a force f(z) is

I(z) = ∫ g(z,z′) f(z′)/e dz′, where z′ is a second position.

- Continuity in dc: I(z) is the same at every z for any choice of f. So g does not depend on z.
- Reciprocity without magnetic field: g(z,z′) = g(z′,z). So g does not depend on z′ either.

Thus g is a constant, the conductance G_s, and the current depends on f through its total drop alone. The total drop is V from the static force and −V_d from the dynamical one:

I = G_s (V − V_d) = G_s (V − R_dyn I).

Solve for V/I:

**V/I = 1/G_s + R_dyn.**

**6. Sign, zero and energy balance**

The integrand is non-negative, so R_dyn ≥ 0. For uniform density n′ = 0 and R_dyn = 0. Since η > 0, a smooth non-uniform density gives R_dyn > 0.

The power taken from the flow by the dynamical force is

P = −A ∫ n u f_d dz = −Aj ∫ f_d dz = Aj eV_d = I²R_dyn.

The same power follows from the stress. With n f_d = σ_zz′ and one integration by parts,

P = −A ∫ u σ_zz′ dz = A ∫ σ_zz u′ dz = (4/3) A ∫ η (u′)² dz.

So R_dyn measures viscous dissipation: electrons speed up where n is low and slow down where n is high, and the velocity gradient dissipates energy.

**7. A closed form**

Model viscosity: η = γħn, with γ a dimensionless constant. Then

η (n′)²/n⁴ = γħ (n′)²/n³.

Let q = n^(−1/2). Then q′ = −(1/2) n^(−3/2) n′, so (n′)²/n³ = 4(q′)² and

R_dyn = (16γħ/(3e²A)) ∫ (q′)² dz.

Model profile: a density dip of width parameter w,

n(z) = n₀ / [1 + a exp(−z²/w²)]², a > 0.

Far from the dip n → n₀ and n′ → 0, so P2 holds with the ends taken to ±∞. At the centre n_min = n₀/(1 + a)², hence

a = (n₀/n_min)^(1/2) − 1.

For this profile q = n₀^(−1/2) [1 + a exp(−z²/w²)], so

q′ = −n₀^(−1/2) (2az/w²) exp(−z²/w²),

∫ (q′)² dz = (4a²/(n₀w⁴)) ∫ z² exp(−2z²/w²) dz.

The Gaussian integral ∫ z² exp(−bz²) dz = √π/(2b^(3/2)) with b = 2/w² equals √π w³/(4√2). Therefore

∫ (q′)² dz = √(π/2) a²/(n₀w),

**R_dyn = 16 √(π/2) γħa² / (3e²A n₀w).**

At fixed a, γ and n₀ the correction falls as 1/w and as 1/A: a smoother dip or a wider contact has less viscous resistance.

**8. Numerical illustration: model of a gold point contact**

The contact is represented by an electron liquid with the profile of section 7. All its parameters are assumed, and the results belong to this model:

- density parameter r_s = 3, defined by (4π/3)(r_s a₀)³ n₀ = 1 with a₀ the Bohr radius
- viscosity constant γ = 0.02
- cross section A = 0.1 nm²
- width parameter w = 0.2 nm
- density ratio n_min/n₀ = 0.5
- static transport through one spin-degenerate channel of transmission 1, so 1/G_s = h/(2e²)

Step 1, density: n₀ = 3/(4π r_s³ a₀³) = 5.97 × 10²² cm⁻³.

Step 2, dip amplitude: a = (n₀/n_min)^(1/2) − 1 = 0.414.

Step 3, viscosity away from the dip: γħn₀ = 1.26 × 10⁻⁷ J s m⁻³.

Step 4, dynamical resistance from the closed form: R_dyn = 79.0 Ω.

Step 5, static resistance: 1/G_s = 12906 Ω.

Step 6, series sum: V/I = 12985 Ω. The viscous term raises the resistance by 0.61 per cent of its static value.

At a bias V = 10 mV the current is I = V/(1/G_s + R_dyn) = 7.70 × 10⁻⁷ A, and the part of the bias spent against the viscous force is V_d = R_dyn I = 0.0608 mV.